# CCSD and CCD for a stretched two-electron polar bond: a numerical check

```python
"""
Result under test: for two electrons in a singlet state, CCSD equals full
configuration interaction (FCI) in the same basis, while coupled-cluster doubles
(CCD) on Hartree-Fock (HF) orbitals is CI without singles and lies above FCI.
CCD becomes exact when the reference is the dominant natural orbital.

Model: two electrons and two fixed point charges Z_A, Z_B at distance R.
h: one-electron Hamiltonian; g[p,q,r,s] = (pq|rs): electron repulsion integrals.
Orbital 0 is the doubly occupied reference orbital; the others are virtual.
Pair states: |00>, normalized singlet singles |0a>, normalized doubles |ab>.
T: cluster operator; amplitudes solve <excited| exp(-T) H exp(T) |00> = 0.
All energies are in hartree and distances in bohr unless a label says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, expm, null_space
from scipy.optimize import minimize, minimize_scalar
from pyscf import fci, gto

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z_A, Z_B = 1.1, 0.9
EXPONENTS = (0.1, 0.4, 1.6, 6.4)
S_BASIS = [[0, [a, 1.0]] for a in EXPONENTS]
P_EXPONENT = 0.8
SP_BASIS = S_BASIS + [[1, [P_EXPONENT, 1.0]]]


def integrals(R, za=Z_A, zb=Z_B, basis=S_BASIS):
    """Integrals in an orthonormal basis; 'H' only labels the basis centres."""
    centres = [(0.0, 0.0, 0.0), (0.0, 0.0, float(R))]
    mol = gto.M(atom=[["H", c] for c in centres], unit="Bohr",
                basis={"H": basis}, verbose=0)
    h = mol.intor("int1e_kin")
    for charge, centre in zip((za, zb), centres):
        with mol.with_rinv_origin(centre):
            h = h - charge * mol.intor("int1e_rinv")
    s, u = np.linalg.eigh(mol.intor("int1e_ovlp"))
    assert s[0] > 1e-7
    return rotate(h, mol.intor("int2e"), u / np.sqrt(s)) + (za * zb / R,)


def rotate(h, g, c):
    g_new = np.einsum("pqrs,pi,qj,rk,sl->ijkl", g, c, c, c, c, optimize=True)
    return c.T @ h @ c, g_new


def pair_basis(n):
    """Columns are the orthonormal symmetric two-electron product states."""
    columns = []
    for p in range(n):
        for q in range(p, n):
            m = np.zeros((n, n))
            m[p, q] = m[q, p] = 1.0 if p == q else np.sqrt(0.5)
            columns.append(m.ravel())
    return np.array(columns).T


def pair_hamiltonian(h, g):
    n = len(h)
    one = np.eye(n)
    full = np.kron(h, one) + np.kron(one, h)
    full = full + g.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    u = pair_basis(n)
    return u.T @ full @ u


def excitation_operators(n):
    """Spin-summed single and normalized double excitations out of |00>."""
    u, one = pair_basis(n), np.eye(n)
    ops = []
    for a in range(1, n):
        e = np.zeros((n, n))
        e[a, 0] = 1.0
        ops.append(u.T @ (np.kron(e, one) + np.kron(one, e)) @ u)
    for k in range(n, u.shape[1]):
        x = np.zeros((u.shape[1], u.shape[1]))
        x[k, 0] = 1.0
        ops.append(x)
    return np.array(ops)


def hartree_fock(h, g):
    """Lowest closed-shell minimum found from several starting orbitals."""
    def energy_gradient(x):
        norm = np.linalg.norm(x)
        y = x / norm
        coulomb = np.einsum("pqrs,r,s->pq", g, y, y)
        fy = (h + coulomb) @ y
        return (2 * y @ h @ y + y @ coulomb @ y,
                4 * (fy - (y @ fy) * y) / norm)

    v = np.linalg.eigh(h)[1]
    starts = [v[:, 0], v[:, 1], v[:, 0] + v[:, 1], v[:, 0] - v[:, 1],
              v[:, 0] + 0.3 * v[:, 1], v[:, 0] - 0.3 * v[:, 1]]
    runs = [minimize(energy_gradient, x, jac=True, method="BFGS",
                     options={"gtol": 1e-7}) for x in starts]
    x = min(runs, key=lambda r: r.fun).x
    x = x / np.linalg.norm(x)
    for _ in range(8):                      # Newton polish of the minimum
        virt = null_space(x[None, :])
        fock = h + np.einsum("pqrs,r,s->pq", g, x, x)
        exchange = np.einsum("pqrs,q,s->pr", g, x, x)
        hess = virt.T @ (fock + 2 * exchange) @ virt
        hess = hess - (x @ fock @ x) * np.eye(len(hess))
        x = x - virt @ np.linalg.solve(hess, virt.T @ fock @ x)
        x = x / np.linalg.norm(x)
    assert np.linalg.eigvalsh(hess)[0] > 0
    return np.column_stack([x, null_space(x[None, :])])


def coupled_cluster(H, n, with_singles):
    """Newton solution; a shift of the reference energy is removed in steps."""
    first = 1 if with_singles else n
    ops = excitation_operators(n)[first - 1:]
    t = np.zeros(len(ops))
    for shift in 4.0 * np.linspace(1.0, 0.0, 41) ** 2:
        Hs = H.copy()
        Hs[0, 0] -= shift
        for _ in range(40):
            T = np.tensordot(t, ops, 1)
            hbar = expm(-T) @ Hs @ expm(T)
            residual = hbar[first:, 0]
            if np.max(np.abs(residual)) < 1e-10:
                break
            jac = hbar @ ops[:, :, 0].T - (ops @ hbar[:, 0]).T
            t = t - np.linalg.solve(jac[first:], residual)
        else:
            raise RuntimeError("coupled-cluster equations not converged")
    return hbar[0, 0], t, expm(T)[:, 0]


def without_singles(H, n):
    keep = np.r_[0, n:len(H)]
    e, c = np.linalg.eigh(H[np.ix_(keep, keep)])
    psi = np.zeros(len(H))
    psi[keep] = c[:, 0]
    return e[0], psi


def fci_energy(R):
    h, g, repulsion = integrals(R)
    return np.linalg.eigvalsh(pair_hamiltonian(h, g))[0] + repulsion


def study(R):
    h, g, rep = integrals(R)
    n = len(h)
    h, g = rotate(h, g, hartree_fock(h, g))
    H = pair_hamiltonian(h, g)
    energies, vectors = np.linalg.eigh(H)
    e_fci, c = energies[0], vectors[:, 0]
    # FCI from a separate determinant code, all spin states allowed
    e_check = fci.direct_spin1.kernel(h, g, n, (1, 1))[0]
    assert abs(e_check - e_fci) < 1e-7
    # Brillouin's theorem: the reference does not couple to singles
    brillouin = np.max(np.abs(H[0, 1:n]))
    assert brillouin < 1e-8
    # CCSD reproduces the FCI energy, wave function and singles amplitudes
    e_ccsd, t, psi = coupled_cluster(H, n, True)
    assert abs(e_ccsd - e_fci) < 1e-8
    assert abs(abs(psi @ c) / np.linalg.norm(psi) - 1) < 1e-8
    assert np.allclose(t[:n - 1], c[1:n] / (np.sqrt(2) * c[0]), atol=1e-6)
    # CCD is CI without singles and lies above FCI
    e_ccd = coupled_cluster(H, n, False)[0]
    e_cid, psi_d = without_singles(H, n)
    assert abs(e_ccd - e_cid) < 1e-8
    assert e_ccd - e_fci > 1e-6
    # Lowering when singles are added to the frozen CCD wave function
    span = np.column_stack([psi_d, np.eye(len(H))[:, 1:n]])
    e_span = np.linalg.eigvalsh(span.T @ H @ span)[0]
    v = H[1:n] @ psi_d
    secular = -v @ np.linalg.solve(H[1:n, 1:n] - e_span * np.eye(n - 1), v)
    assert abs(e_span - e_cid - secular) < 1e-8
    assert e_fci - 1e-10 <= e_span < e_cid
    # CCD on the dominant natural orbital is exact
    w, orbitals = np.linalg.eigh((pair_basis(n) @ c).reshape(n, n))
    orbitals = orbitals[:, np.argsort(-np.abs(w))]
    H_nat = pair_hamiltonian(*rotate(h, g, orbitals))
    e_nat = coupled_cluster(H_nat, n, False)[0]
    assert abs(e_nat - e_fci) < 1e-8
    return dict(R=R, hf=H[0, 0] + rep, ccd=e_ccd + rep, ccsd=e_ccsd + rep,
                fci=e_fci + rep, nat=e_nat + rep, w0=c[0] ** 2,
                ws=np.sum(c[1:n] ** 2), t1=np.linalg.norm(t[:n - 1]),
                v=np.linalg.norm(v), gain=e_cid - e_span,
                brillouin=brillouin, H=H, vectors=vectors, n=n)


# Equilibrium distance of the FCI curve and the whole stretch
fit = minimize_scalar(fci_energy, bounds=(1.0, 3.0), method="bounded",
                      options={"xatol": 1e-5})
R_eq = fit.x
assert 1.05 < R_eq < 2.95
distances = sorted([1.0, 2.0, 3.0, 4.0, 6.0, 8.0, R_eq])
rows = [study(R) for R in distances]
eq = next(r for r in rows if r["R"] == R_eq)
far = rows[-1]

# An excited singlet is another root of the same CCSD equations
mid = next(r for r in rows if r["R"] == 4.0)
n_mid, H_mid = mid["n"], mid["H"]
excited = mid["vectors"][:, 1]
assert abs(excited[0]) > 1e-3
ops_mid = excitation_operators(n_mid)
t_s = excited[1:n_mid] / (np.sqrt(2) * excited[0])
T_s = np.tensordot(t_s, ops_mid[:n_mid - 1], 1)
t_d = excited[n_mid:] / excited[0] - expm(T_s)[n_mid:, 0]
T_x = T_s + np.tensordot(t_d, ops_mid[n_mid - 1:], 1)
hbar_x = expm(-T_x) @ H_mid @ expm(T_x)
root_residual = np.max(np.abs(hbar_x[1:, 0]))
assert root_residual < 1e-6
excitation = hbar_x[0, 0] - np.linalg.eigvalsh(H_mid)[0]
assert excitation > 1e-3

# One function per centre: inversion symmetry alone makes CCD exact
CONTROL_EXPONENT, CONTROL_R = 0.3, 2.0
control = []
for za, zb in ((1.0, 1.0), (Z_A, Z_B)):
    h1, g1, _ = integrals(CONTROL_R, za, zb, [[0, [CONTROL_EXPONENT, 1.0]]])
    H1 = pair_hamiltonian(*rotate(h1, g1, hartree_fock(h1, g1)))
    control.append(coupled_cluster(H1, 2, False)[0] - np.linalg.eigvalsh(H1)[0])
assert abs(control[0]) < 1e-9 and control[1] > 1e-7

# Separated fragments: sum of one-electron energies plus net-charge attraction
atom = gto.M(atom="H 0 0 0", basis={"H": S_BASIS}, spin=1, verbose=0)
with atom.with_rinv_origin((0.0, 0.0, 0.0)):
    attraction = atom.intor("int1e_rinv")
fragments = [eigh(atom.intor("int1e_kin") - z * attraction,
                  atom.intor("int1e_ovlp"), eigvals_only=True)[0]
             for z in (Z_A, Z_B)]
R_far = 20.0
limit = sum(fragments) + (Z_A - 1) * (Z_B - 1) / R_far
limit_error = fci_energy(R_far) - limit
assert abs(limit_error) < 1e-5

# Basis-set effect: add one p shell to each centre
larger = []
for R in (R_eq, 8.0):
    h2, g2, rep2 = integrals(R, basis=SP_BASIS)
    H2 = pair_hamiltonian(*rotate(h2, g2, hartree_fock(h2, g2)))
    e2 = np.linalg.eigvalsh(H2)[0]
    larger.append((e2 + rep2, without_singles(H2, len(h2))[0] - e2))
assert larger[0][0] < eq["fci"] and larger[1][0] < far["fci"] + 1e-10

print(f"Charges Z_A, Z_B (e): {Z_A}, {Z_B}; electrons: 2")
print("s exponents on each centre (bohr^-2):", *EXPONENTS)
print(f"Orbitals: {eq['n']}; singlet pair states: {len(eq['H'])}")
print(f"FCI equilibrium distance (bohr): {R_eq:.4f}")
print("Total energies (hartree)")
print("R(bohr)      HF          CCD         CCSD         FCI")
for r in rows:
    print(f"{r['R']:6.4f} {r['hf']:12.7f}{r['ccd']:12.7f}"
          f"{r['ccsd']:12.7f}{r['fci']:12.7f}")
print("CCD-FCI and gain from adding singles to CCD state (millihartree);")
print("FCI weights of reference and singles; norm of t_a; norm of v (hartree)")
print("R(bohr)  CCD-FCI      gain    w_ref    w_sing     |t_a|      |v|")
for r in rows:
    print(f"{r['R']:6.4f} {1e3*(r['ccd']-r['fci']):10.5f}{1e3*r['gain']:10.5f}"
          f"{r['w0']:9.5f}{r['ws']:10.6f}{r['t1']:10.5f}{r['v']:10.6f}")
print(f"Largest |CCSD-FCI| (hartree): "
      f"{max(abs(r['ccsd']-r['fci']) for r in rows):.1e}")
print(f"Largest |CCD on natural orbital - FCI| (hartree): "
      f"{max(abs(r['nat']-r['fci']) for r in rows):.1e}")
print(f"Largest reference-singles coupling (hartree): "
      f"{max(r['brillouin'] for r in rows):.1e}")
print("Stretching energy from equilibrium to 8 bohr (hartree)")
for key in ("hf", "ccd", "ccsd", "fci"):
    print(f"  {key.upper():5s} {far[key]-eq[key]:.6f}")
stretch_error = (far["ccd"] - eq["ccd"]) - (far["fci"] - eq["fci"])
print(f"CCD error of stretching energy: {stretch_error:.6f} hartree"
      f" = {stretch_error*HARTREE_EV:.4f} eV")
print(f"Excited CCSD root at 4 bohr, above ground (hartree): {excitation:.6f}")
print(f"  its largest CCSD residual (hartree): {root_residual:.1e}")
print(f"Control, one s function (exponent {CONTROL_EXPONENT} bohr^-2) per centre,"
      f" R = {CONTROL_R} bohr")
print(f"  CCD-FCI, charges 1.0 and 1.0 (hartree): {control[0]:.1e}")
print(f"  CCD-FCI, charges {Z_A} and {Z_B} (hartree): {control[1]:.3e}")
print(f"Fragment energies A, B (hartree): {fragments[0]:.6f}, {fragments[1]:.6f}")
print(f"FCI minus fragment limit at {R_far:.0f} bohr (hartree): {limit_error:.1e}")
print(f"With p shells (exponent {P_EXPONENT} bohr^-2) on both centres:")
for name, old, new in (("equilibrium", eq, larger[0]), ("8 bohr", far, larger[1])):
    print(f"  {name}: FCI change {1e3*(new[0]-old['fci']):.4f},"
          f" CCD-FCI {1e3*new[1]:.4f} (millihartree)")
print("all tests passed")
```

Output:

```
Charges Z_A, Z_B (e): 1.1, 0.9; electrons: 2
s exponents on each centre (bohr^-2): 0.1 0.4 1.6 6.4
Orbitals: 8; singlet pair states: 36
FCI equilibrium distance (bohr): 1.4217
Total energies (hartree)
R(bohr)      HF          CCD         CCSD         FCI
1.0000   -1.0927028  -1.1155973  -1.1156566  -1.1156566
1.4217   -1.1412818  -1.1667118  -1.1668566  -1.1668566
2.0000   -1.1024582  -1.1353440  -1.1359451  -1.1359451
3.0000   -1.0045680  -1.0582840  -1.0623813  -1.0623813
4.0000   -0.9317586  -1.0111523  -1.0245839  -1.0245839
6.0000   -0.8489205  -0.9734624  -1.0088898  -1.0088898
8.0000   -0.8112179  -0.9622981  -1.0077309  -1.0077309
CCD-FCI and gain from adding singles to CCD state (millihartree);
FCI weights of reference and singles; norm of t_a; norm of v (hartree)
R(bohr)  CCD-FCI      gain    w_ref    w_sing     |t_a|      |v|
1.0000    0.05930   0.05868  0.99046  0.000030   0.00390  0.015244
1.4217    0.14475   0.14247  0.98473  0.000107   0.00736  0.019465
2.0000    0.60104   0.57848  0.96764  0.000770   0.01995  0.030280
3.0000    4.09730   3.68808  0.88940  0.008683   0.06987  0.054766
4.0000   13.43166  11.16703  0.73743  0.036395   0.15709  0.080385
6.0000   35.42737  28.26541  0.50120  0.099658   0.31531  0.115184
8.0000   45.43280  36.89233  0.44024  0.117410   0.36517  0.131389
Largest |CCSD-FCI| (hartree): 9.4e-12
Largest |CCD on natural orbital - FCI| (hartree): 2.4e-11
Largest reference-singles coupling (hartree): 8.5e-16
Stretching energy from equilibrium to 8 bohr (hartree)
  HF    0.330064
  CCD   0.204414
  CCSD  0.159126
  FCI   0.159126
CCD error of stretching energy: 0.045288 hartree = 1.2324 eV
Excited CCSD root at 4 bohr, above ground (hartree): 0.238928
  its largest CCSD residual (hartree): 9.7e-15
Control, one s function (exponent 0.3 bohr^-2) per centre, R = 2.0 bohr
  CCD-FCI, charges 1.0 and 1.0 (hartree): 0.0e+00
  CCD-FCI, charges 1.1 and 0.9 (hartree): 9.723e-05
Fragment energies A, B (hartree): -0.602503, -0.403943
FCI minus fragment limit at 20 bohr (hartree): 2.7e-15
With p shells (exponent 0.8 bohr^-2) on both centres:
  equilibrium: FCI change -14.8815, CCD-FCI 0.1834 (millihartree)
  8 bohr: FCI change -0.0033, CCD-FCI 44.7311 (millihartree)
all tests passed
```
